**Phonon focusing in boundary-limited cubic rods**

For diffuse walls and no internal scattering, the program evaluates $\kappa=C(4D/3\pi)\sum w\,v_z^2/v_\perp-\delta\kappa$. Here $C$ is the heat capacity per volume, $D$ the diameter, $w$ a mode's share of $C$, $v_z$ and $v_\perp$ the group velocity along and across the rod, and $\delta\kappa$ the correction for uneven wall temperature. It asserts that the group velocities agree with finite differences of the frequencies, and that random walks of diffusely re-emitted phonons agree with the rod formula within 3 % for silicon along [100] and [111]. A threefold velocity set tests the wall correction: the formula gives 5.08 % of the leading term, the random walk 4.71 %. Further assertions cover bulk isotropy, the Casimir limit of an isotropic solid, and the weak-anisotropy factors $-2$ (speed and mode density), $+20$ (bending) and $18$ (total). For a 500 nm silicon rod at 10 K the output gives 0.953, 0.668 and 0.554 W/(m K) along [100], [110] and [111]. The ratio [100]/[111] is 1.72; it becomes 0.94 when the bending of group velocities is removed, and 0.67 when the elastic anisotropy is reversed by setting $C_{44}=40$ GPa.

## Verification by program

```python
"""Boundary-limited heat conduction of a circular rod cut from a cubic crystal.

Result under test, for perfectly diffuse walls and no internal scattering:
    kappa(n) = C * (4 D / 3 pi) * sum_modes w v_z^2 / v_perp  -  wall correction
C: heat capacity per volume, D: rod diameter, w: share of C in a mode,
v_z, v_perp: group velocity along and across the rod axis n.
The wall correction (>= 0) comes from wall temperatures varying around the rod.
Bulk conductivity is isotropic; kappa(n) is not, mainly because elastic
anisotropy bends group velocities away from wave vectors (phonon focusing).
Elastic constants are in GPa, all other quantities in SI unless labelled.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

kB, hbar = const.k, const.hbar
density = 2330.0                      # kg/m^3, rough typical silicon
silicon = (166.0, 64.0, 80.0)         # C11, C12, C44, rough typical silicon
lattice = 0.543e-9                    # m, rough typical silicon
D, length, rough, T = 500e-9, 50e-6, 20e-9, 10.0


def make_frame(z, x):
    z = np.array(z, float) / np.linalg.norm(z)
    x = np.array(x, float) / np.linalg.norm(x)
    return np.array([x, np.cross(z, x), z])


frames = {"100": make_frame([1, 0, 0], [0, 1, 0]),
          "110": make_frame([1, 1, 0], [0, 0, 1]),
          "111": make_frame([1, 1, 1], [1, -1, 0])}
axes = list(frames)


def directions(frame, nt, nf):
    """Half sphere of wave-vector directions (inversion gives the rest)."""
    th = (np.arange(nt) + 0.5) * np.pi / 2 / nt
    ph = (np.arange(nf) + 0.5) * 2 * np.pi / nf
    th, ph = [a.ravel() for a in np.meshgrid(th, ph, indexing="ij")]
    lab = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph),
                    np.cos(th)], axis=1)
    return lab @ frame, lab, np.sin(th)


def christoffel(k, elastic):
    c11, c12, c44 = elastic
    mat = (c12 + c44) * k[:, :, None] * k[:, None, :]
    k2 = np.sum(k**2, axis=1)
    for i in range(3):
        mat[:, i, i] += c44 * k2 + (c11 - c12 - 2 * c44) * k[:, i]**2
    return mat * 1e9 / density


def elastic_modes(k, elastic):
    """Phase speeds (direction, branch) and group velocities (.., .., xyz)."""
    c11, c12, c44 = elastic
    val, vec = np.linalg.eigh(christoffel(k, elastic))
    c = np.sqrt(val)
    e = np.swapaxes(vec, 1, 2)
    kk = k[:, None, :]
    ke = np.sum(kk * e, axis=2, keepdims=True)
    v = c44 * kk + (c12 + c44) * ke * e + (c11 - c12 - 2 * c44) * kk * e**2
    return c, v * 1e9 / density / c[:, :, None]


def crystal_table(axis, elastic, nt=160, nf=480):
    k, lab, solid = directions(frames[axis], nt, nf)
    c, v = elastic_modes(k, elastic)
    w = solid[:, None] / c**3
    return dict(k=k, lab=lab, solid=solid, c=c, v=v @ frames[axis].T,
                w=w / w.sum(), inv3=np.sum(w) / np.sum(solid))


def perp(v):
    return np.hypot(v[..., 0], v[..., 1])


def rod_terms(tab):
    """kappa/C of each branch without the wall correction."""
    v = tab["v"]
    return 4 * D / (3 * np.pi) * np.sum(tab["w"] * v[..., 2]**2 / perp(v), axis=0)


def wall_correction(v, w, radius, top=21):
    """kappa/C removed by wall temperatures; odd angular harmonics up to top."""
    v, w = v.reshape(-1, 3), w.ravel() / w.sum()
    vp = perp(v)
    phase = (v[:, 0] + 1j * v[:, 1]) / vp
    m = np.arange(-top, top + 1, 2)

    def cos_int(a):
        return 2 * np.cos(a * np.pi / 2) / (1.0 - a**2)
    flux = {0: np.sum(w * vp) + 0j}
    step, power = phase**2, np.ones_like(phase)
    for q in range(2, 2 * top + 1, 2):
        power = power * step
        flux[q] = np.sum(w * vp * power)
        flux[-q] = np.conj(flux[q])
    mat = np.array([[flux[b - a] * (cos_int(b - a) + cos_int(b + a))
                     for b in m] for a in m])
    sn = np.sin(m * np.pi / 2)
    cos2_int = sn / m - 0.5 * sn * (1.0 / (m + 2) + 1.0 / (m - 2))
    drift = {}
    power = phase.copy()
    for q in range(1, top + 1, 2):
        drift[-q] = np.sum(w * v[:, 2] * power)
        drift[q] = np.conj(drift[-q])
        power = power * step
    src = 2 * radius * cos2_int * np.array([drift[q] for q in m])
    u = np.linalg.solve(mat, src)
    return float(np.real(np.vdot(src, u))) / (np.pi * radius)


def random_walk(v, w, walkers, lags, seed):
    """Axial diffusivity, unit radius: single-flight part, correlation part.

    First flights are drawn by heat capacity and reweighted to wall flux,
    which keeps rare long flights along the axis from dominating the noise.
    """
    rng = np.random.default_rng(seed)
    v, w = v.reshape(-1, 3), w.ravel() / w.sum()
    vp, ang = perp(v), np.arctan2(v[:, 1], v[:, 0])
    by_capacity, by_flux = np.cumsum(w), np.cumsum(w * vp)
    by_capacity /= by_capacity[-1]
    by_flux /= by_flux[-1]

    def pick(cum, n):
        return np.minimum(np.searchsorted(cum, rng.random(n)), len(cum) - 1)
    i = pick(by_capacity, walkers)
    weight = vp[i] / np.sum(w * vp)
    sign = rng.choice([-1.0, 1.0], walkers)
    x = np.arcsin(rng.uniform(-1, 1, walkers))
    wall = ang[i] + np.where(sign < 0, np.pi, 0.0) + x
    time = 2 * np.cos(x) / vp[i]
    first = sign * v[i, 2] * time
    mean_time = np.mean(weight * time)
    corr = 0.0
    for _ in range(lags):
        dz, new_wall = np.empty(walkers), np.empty(walkers)
        todo = np.arange(walkers)
        while todo.size:
            i = pick(by_flux, todo.size)
            cs = np.cos(ang[i] - wall[todo])
            ok = rng.random(todo.size) < np.abs(cs)
            j, t = i[ok], todo[ok]
            dz[t] = -np.sign(cs[ok]) * v[j, 2] * 2 * np.abs(cs[ok]) / vp[j]
            new_wall[t] = 2 * ang[j] + np.pi - wall[t]
            todo = todo[~ok]
        wall = new_wall
        corr += np.mean(weight * first * dz)
    return np.mean(weight * first**2) / (2 * mean_time), corr / mean_time


# Group velocities against finite differences of the frequencies
rng = np.random.default_rng(3)
ktest = rng.normal(size=(40, 3))
ktest /= np.linalg.norm(ktest, axis=1)[:, None]
_, vtest = elastic_modes(ktest, silicon)
for i in range(3):
    dk = np.zeros(3)
    dk[i] = 1e-5
    up = np.sqrt(np.linalg.eigvalsh(christoffel(ktest + dk, silicon)))
    dn = np.sqrt(np.linalg.eigvalsh(christoffel(ktest - dk, silicon)))
    assert np.max(np.abs((up - dn) / 2e-5 - vtest[:, :, i])) < 1.0  # m/s

# Trigonal velocity set: no mirror plane across the axis, large wall correction.
# All azimuths occur, so that a phonon forgets its wall position in a few flights.
az = 2 * np.pi * (np.arange(360) + 0.5) / 360
toy_perp = 1 + 0.3 * np.cos(6 * az)
toy = np.stack([toy_perp * np.cos(az), toy_perp * np.sin(az),
                np.cos(3 * az)], axis=1)
toy_w = np.ones(360) / 360
toy_lead = 8 / (3 * np.pi) * np.sum(toy_w * toy[:, 2]**2 / perp(toy))
toy_corr = wall_correction(toy, toy_w, 1.0)
mc_lead, mc_corr = random_walk(toy, toy_w, 2000000, 3, 11)
assert abs(mc_lead / toy_lead - 1) < 0.01
assert toy_corr / toy_lead > 0.04
assert abs(mc_corr + toy_corr) < 0.01 * toy_lead    # sampling noise

# Weak anisotropy of a single branch: c = 1 + eps*H
num4 = quad(lambda t: np.cos(t)**2 * (35 * np.cos(t)**4 - 30 * np.cos(t)**2 + 3)
            / 8, 0, np.pi)[0]
filter_ratio = num4 / quad(lambda t: np.cos(t)**2, 0, np.pi)[0]
assert abs(filter_ratio - 19 / 64) < 1e-10


def single_branch(axis, eps):
    k, lab, solid = directions(frames[axis], 160, 480)
    s4 = np.sum(k**4, axis=1)
    c = 1 + eps * (s4 - 0.6)
    v = c[:, None] * k + eps * 4 * (k**3 - k * s4[:, None])
    v = v @ frames[axis].T
    speed = np.linalg.norm(v, axis=1)
    bent = v[:, 2]**2 / perp(v) / speed
    straight = lab[:, 2]**2 / perp(lab)
    return np.array([np.sum(solid * speed / c**3 * bent),
                     np.sum(solid / c**2 * straight), np.sum(solid * bent)])


slopes = {}
for a in axes:
    H = np.sum(frames[a][2]**4) - 0.6
    hi, lo, mid = [single_branch(a, e) for e in (1e-3, -1e-3, 0.0)]
    slopes[a] = (hi - lo) / (2e-3 * mid) / (H * filter_ratio)
    assert np.allclose(slopes[a], [18, -2, 20], rtol=0.01, atol=0.03)

# Silicon: mesh convergence, bulk isotropy, rods, controls
coarse = {a: crystal_table(a, silicon) for a in axes}
lead, branch, corr, bulk, near, nofocus, onlyfocus, short = [{} for _ in range(8)]
for a in axes:
    tab = crystal_table(a, silicon, 320, 960)
    v, w, c, lab = tab["v"], tab["w"], tab["c"], tab["lab"]
    branch[a] = rod_terms(tab)
    lead[a] = branch[a].sum()
    corr[a] = wall_correction(v, w, D / 2)
    tau = 1 + np.sum(tab["k"]**4, axis=1)[:, None]     # cubic, anisotropic
    bulk[a] = np.sum(w * v[..., 2]**2 * tau)
    speed = np.linalg.norm(v, axis=2)
    near[a] = np.sum(w * (np.abs(v[..., 2]) / speed > np.cos(np.radians(15))))
    straight = (lab[:, 2]**2 / perp(lab))[:, None]
    nofocus[a] = 4 * D / (3 * np.pi) * np.sum(w * c * straight)
    mix = np.sum(w * c, axis=0) / tab["solid"].sum()
    bent = v[..., 2]**2 / perp(v) / speed
    onlyfocus[a] = 4 * D / (3 * np.pi) * np.sum(tab["solid"][:, None] * mix * bent)
    path = 4 * D / (3 * np.pi) * np.abs(v[..., 2]) / perp(v)
    short[a] = np.sum(w * np.abs(v[..., 2]) * path / (1 + path / length))
    inv3 = tab["inv3"]
    casimir = D / 3 * np.sum(w * c)
    if a == "111":
        corr_high = wall_correction(v, w, D / 2, 31)
shift = max(abs(rod_terms(coarse[a]).sum() / lead[a] - 1) for a in axes)
assert shift < 0.02          # integrable 1/v_perp singularities on the mesh
assert max(bulk.values()) / min(bulk.values()) - 1 < 1e-3
assert abs(corr["100"]) < 1e-6 * lead["100"]
assert abs(corr["110"]) < 1e-6 * lead["110"]
assert corr["111"] >= 0 and abs(corr_high - corr["111"]) < 1e-3 * lead["111"]
total = {a: lead[a] - corr[a] for a in axes}
assert total["100"] > total["110"] and total["100"] > total["111"]
assert nofocus["100"] < nofocus["111"] and onlyfocus["100"] > onlyfocus["111"]

# Random walk in silicon rods, against the formula on the same mesh
walk = {}
for a in ("100", "111"):
    tab = coarse[a]
    one, two = random_walk(tab["v"], tab["w"], 500000, 1, 5)
    walk[a] = (one + two) * D / 2
    same_mesh = rod_terms(tab).sum() - wall_correction(tab["v"], tab["w"], D / 2)
    assert abs(walk[a] / same_mesh - 1) < 0.03      # sampling noise

# Elastic controls: isotropic solid, and reversed sign of the anisotropy
iso = (166.0, 64.0, 51.0)
for a in axes:
    tab = crystal_table(a, iso, 80, 240)
    assert abs(rod_terms(tab).sum() / (D / 3 * np.sum(tab["w"] * tab["c"])) - 1) < 2e-3


def ratio_for(elastic):
    r = {}
    for a in ("100", "111"):
        tab = crystal_table(a, elastic)
        r[a] = rod_terms(tab).sum() - wall_correction(tab["v"], tab["w"], D / 2)
    return r["100"] / r["111"]


reverse_ratio = ratio_for((166.0, 64.0, 40.0))
assert reverse_ratio < 1
ratio = total["100"] / total["111"]
ratio_c44 = ratio_for((166.0, 64.0, 78.0))

# Heat capacity from the thermal integral, and its closed form
x_int = quad(lambda x: x**4 * np.exp(-x) / np.expm1(-x)**2, 1e-9, 60)[0]
C = kB**4 * T**3 / hbar**3 / (2 * np.pi**2) * x_int * inv3
assert abs(C / (2 * np.pi**2 / 15 * kB**4 * T**3 / hbar**3 * inv3) - 1) < 1e-6

# Sizes of neglected effects at the frequency that dominates C
xpk = minimize_scalar(lambda x: -x**4 * np.exp(-x) / np.expm1(-x)**2,
                      bounds=(1, 8), method="bounded").x
omega = xpk * kB * T / hbar
cD = (3 / inv3)**(1 / 3)
wavelength = 2 * np.pi * cD / omega
slow = np.sqrt((silicon[0] - silicon[1]) / 2 * 1e9 / density)
dispersion = 1 - np.cos(omega / slow * lattice / 4)
wall_rate = cD / D
mass_rate = lattice**3 / 8 * 2e-4 * omega**4 / (4 * np.pi * cD**3)
phonon_rate = 2e-19 * omega**2 * T        # rough upper size, no freezing out
th = ((np.arange(4000) + 0.5) * np.pi / 2 / 4000)[:, None]
be = ((np.arange(200) + 0.5) * np.pi / 2 / 200)[None, :]
arg = (4 * np.pi * rough * np.sin(th) * np.cos(be) / wavelength)**2
gain = (1 + np.exp(-arg)) / (-np.expm1(-arg))
base = D / 2 * np.cos(be) / np.tan(th)
wt = np.sin(th) * np.cos(th) * np.cos(be)**2


def capped(path):
    return np.sum(wt * path / (1 + path / length))


specular_gain = capped(base * gain) / capped(base) - 1

print("C11, C12, C44 (rough): %.0f, %.0f, %.0f GPa" % silicon)
print("density (rough): %.0f kg/m^3; lattice constant: %.3f nm" % (density, lattice * 1e9))
print("rod diameter %.0f nm, length %.0f um" % (D * 1e9, length * 1e6))
print("wall roughness %.0f nm, temperature %.0f K" % (rough * 1e9, T))
print("heat capacity C: %.1f J/(m^3 K)" % C)
print("Debye mean speed: %.0f m/s" % cD)
print("angular filter ratio, 4th to 0th: %.6f" % filter_ratio)
for a in axes:
    print("weak-anisotropy factors [%s] total, no bending, bending only:"
          " %.3f, %.3f, %.3f" % ((a,) + tuple(slopes[a])))
for a in axes:
    print("bulk conductivity [%s] relative to [100]: %.6f" % (a, bulk[a] / bulk["100"]))
for a in axes:
    print("rod kappa [%s]: %.4f W/(m K)" % (a, C * total[a]))
for a in axes:
    print("  [%s] slow, fast transverse, longitudinal: %.4f, %.4f, %.4f W/(m K)"
          % ((a,) + tuple(C * branch[a])))
print("kappa without focusing, Casimir value: %.4f W/(m K)" % (C * casimir))
print("ratio [100]/[111]: %.3f" % ratio)
print("ratio [100]/[110]: %.3f" % (total["100"] / total["110"]))
for a in axes:
    print("heat-capacity share within 15 deg of axis [%s]: %.2f %%" % (a, 100 * near[a]))
print("same share, isotropic solid: %.2f %%" % (100 * (1 - np.cos(np.radians(15)))))
print("ratio [100]/[111], bending removed: %.3f" % (nofocus["100"] / nofocus["111"]))
print("ratio [100]/[111], bending only: %.3f" % (onlyfocus["100"] / onlyfocus["111"]))
print("ratio [100]/[111], C44 = 40 GPa (reversed anisotropy): %.3f" % reverse_ratio)
print("ratio [100]/[111], C44 = 78 GPa: %.3f" % ratio_c44)
print("wall correction [111]: %.4f %% of kappa" % (100 * corr["111"] / lead["111"]))
print("trigonal test set, wall correction: formula %.2f %%, random walk %.2f %%"
      % (100 * toy_corr / toy_lead, -100 * mc_corr / toy_lead))
print("random-walk kappa [100], [111]: %.3f, %.3f W/(m K)" % (C * walk["100"], C * walk["111"]))
print("largest mesh shift of kappa: %.3f %%" % (100 * shift))
print("dominant x = hbar omega/(kB T): %.3f" % xpk)
print("dominant wavelength: %.2f nm; over diameter: %.4f" % (wavelength * 1e9, wavelength / D))
for a in axes:
    print("finite-length loss [%s]: %.2f %%" % (a, 100 * (1 - short[a] / lead[a])))
print("ratio [100]/[111] with finite length: %.3f" % (short["100"] / short["111"]))
print("specular grazing gain, isotropic estimate: %.1f %%" % (100 * specular_gain))
print("dispersion, slow-shear speed loss (chain estimate): %.2f %%" % (100 * dispersion))
print("wall scattering rate: %.2e 1/s" % wall_rate)
print("mass-disorder rate (rough): %.2e 1/s" % mass_rate)
print("phonon-phonon rate, rough upper size: %.2e 1/s" % phonon_rate)
print("OK")
```

It prints:

```
C11, C12, C44 (rough): 166, 64, 80 GPa
density (rough): 2330 kg/m^3; lattice constant: 0.543 nm
rod diameter 500 nm, length 50 um
wall roughness 20 nm, temperature 10 K
heat capacity C: 595.5 J/(m^3 K)
Debye mean speed: 5900 m/s
angular filter ratio, 4th to 0th: 0.296875
weak-anisotropy factors [100] total, no bending, bending only: 18.000, -2.000, 20.000
weak-anisotropy factors [110] total, no bending, bending only: 18.000, -2.000, 20.000
weak-anisotropy factors [111] total, no bending, bending only: 18.000, -2.000, 20.000
bulk conductivity [100] relative to [100]: 1.000000
bulk conductivity [110] relative to [100]: 0.999999
bulk conductivity [111] relative to [100]: 0.999999
rod kappa [100]: 0.9534 W/(m K)
rod kappa [110]: 0.6680 W/(m K)
rod kappa [111]: 0.5535 W/(m K)
  [100] slow, fast transverse, longitudinal: 0.6491, 0.2411, 0.0632 W/(m K)
  [110] slow, fast transverse, longitudinal: 0.2099, 0.3668, 0.0912 W/(m K)
  [111] slow, fast transverse, longitudinal: 0.3009, 0.1474, 0.1060 W/(m K)
kappa without focusing, Casimir value: 0.5601 W/(m K)
ratio [100]/[111]: 1.723
ratio [100]/[110]: 1.427
heat-capacity share within 15 deg of axis [100]: 8.30 %
heat-capacity share within 15 deg of axis [110]: 3.50 %
heat-capacity share within 15 deg of axis [111]: 2.89 %
same share, isotropic solid: 3.41 %
ratio [100]/[111], bending removed: 0.942
ratio [100]/[111], bending only: 1.820
ratio [100]/[111], C44 = 40 GPa (reversed anisotropy): 0.668
ratio [100]/[111], C44 = 78 GPa: 1.764
wall correction [111]: 0.1491 % of kappa
trigonal test set, wall correction: formula 5.08 %, random walk 4.71 %
random-walk kappa [100], [111]: 0.947, 0.549 W/(m K)
largest mesh shift of kappa: 0.280 %
dominant x = hbar omega/(kB T): 3.830
dominant wavelength: 7.39 nm; over diameter: 0.0148
finite-length loss [100]: 5.57 %
finite-length loss [110]: 6.30 %
finite-length loss [111]: 3.16 %
ratio [100]/[111] with finite length: 1.677
specular grazing gain, isotropic estimate: 7.7 %
dispersion, slow-shear speed loss (chain estimate): 1.06 %
wall scattering rate: 1.18e+10 1/s
mass-disorder rate (rough): 9.80e+05 1/s
phonon-phonon rate, rough upper size: 5.03e+07 1/s
OK
```
